# Raman-Nath and Bragg diffraction of atoms from a standing light wave: verification in Python

```python
"""Diffraction of a two-level atom by a standing light wave.

Results under test, with hbar = 1:
  Raman-Nath limit: P_n = J_n(theta)^2, theta = V0 t / 2
  Bragg limit:      P(+k) = sin^2(V0 t / 4) for an atom entering with -k
V0 = Omega0^2 / (4 Delta) is the depth of the light potential V0 cos^2(kx),
Omega0 the peak Rabi frequency, Delta = laser minus atomic frequency,
k the light wavenumber, E_r = k^2 / (2M) the recoil energy, M the mass,
q the entrance momentum in units of k, n the diffraction order
(momentum (q + 2n) k). Energies in eV, lengths in angstrom, times in hbar/eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.special import jv

HBAR_C = const.hbar * const.c / const.e * 1e10      # eV angstrom
MICROSEC = const.hbar / const.e * 1e6               # microseconds per hbar/eV

photon = 2.0
rest_energy = 2.0e10
detuning = 4.0e-5
linewidth = 4.0e-8
k = photon / HBAR_C
inverse_mass = HBAR_C**2 / rest_energy              # eV angstrom^2
recoil = k**2 * inverse_mass / 2


def grid_amplitudes(q, depth, time, points=32, steps=1000):
    """Split-operator solution on one period of cos^2; entry n is order n."""
    phase = np.pi * np.arange(points) / points      # k x
    order = np.fft.fftfreq(points) * points
    dt = time / steps
    half_kick = np.exp(-0.5j * dt * depth * np.cos(phase)**2)
    drift = np.exp(-1j * dt * recoil * (q + 2 * order)**2)
    wave = np.ones(points, complex)
    for _ in range(steps):
        wave = half_kick * np.fft.ifft(drift * np.fft.fft(half_kick * wave))
    return np.fft.fft(wave) / points, order


def tridiagonal_evolution(diagonal, coupling, start, times):
    """Amplitudes (state, time) from diagonalization of a ladder."""
    energy, vec = eigh_tridiagonal(
        diagonal, np.full(len(diagonal) - 1, coupling))
    phases = np.exp(-1j * np.outer(energy, np.atleast_1d(times)))
    return vec @ (phases * vec[start][:, None])


def ladder(q, depth, times, nmax=10):
    n = np.arange(-nmax, nmax + 1)
    diagonal = recoil * (q + 2 * n)**2 + depth / 2
    return tridiagonal_evolution(diagonal, depth / 4, nmax, times)


def two_level_atom(q, rabi, time, jmax=40):
    """Full atom: even photon steps are ground state, odd ones excited."""
    j = np.arange(-jmax, jmax + 1)
    diagonal = recoil * (q + j)**2 - detuning * (j % 2)
    state = tridiagonal_evolution(diagonal, rabi / 4, jmax, time)[:, 0]
    return np.abs(state)**2


# ---------- Raman-Nath limit ----------
depth_rn = 1.0e-7
theta = 2.0
time_rn = 2 * theta / depth_rn
rabi_rn = np.sqrt(4 * detuning * depth_rn)
orders = np.arange(-15, 16)
bessel_pop = jv(orders, theta)**2


def norm_bound(q):
    return recoil * time_rn * (np.sqrt(2) * theta * (1 + abs(q))
                               + np.sqrt(2 / 3) * theta**2)


def norm_error(q):
    exact, _ = grid_amplitudes(q, depth_rn, time_rn)
    common = np.exp(-1j * (depth_rn / 2 + recoil * q**2) * time_rn)
    formula = common * (-1j)**(orders % 4) * jv(orders, theta)
    return np.linalg.norm(exact[orders] - formula), np.abs(exact[orders])**2


error_rest, grid_pop = norm_error(0)
error_moving, _ = norm_error(5)
summed_error = np.sum(np.abs(grid_pop - bessel_pop))
assert error_rest <= norm_bound(0) < 0.05
assert error_moving <= norm_bound(5) < 0.15
assert summed_error <= 2 * norm_bound(0)
assert abs(np.sum(orders**2 * bessel_pop) - theta**2 / 2) < 1e-10
assert abs(np.sum(orders**4 * bessel_pop)
           - theta**2 / 2 - 3 * theta**4 / 8) < 1e-10

# Sudden edges change the ground amplitude by at most 2s and the next
# light-shift term by a phase V0 t s, with s = Omega0^2 / (4 Delta^2).
s_rn = rabi_rn**2 / (4 * detuning**2)
atom_rn = two_level_atom(0, rabi_rn, time_rn)
ground_rn = atom_rn[40 + 2 * orders]
excited_rn = atom_rn[1::2].sum()
assert np.sum(np.abs(ground_rn - grid_pop)) < 2 * s_rn * (2 + 2 * theta)
assert excited_rn < 4 * s_rn

# Classical displacement from the steepest point of the potential.
x0 = np.pi / (4 * k)
path = solve_ivp(
    lambda t, y: [y[1], inverse_mass * depth_rn * k * np.sin(2 * k * y[0])],
    (0, time_rn), [x0, 0.0], rtol=1e-10, atol=1e-14)
shift_classical = path.y[0, -1] - x0
shift_formula = depth_rn * k * time_rn**2 * inverse_mass / 2
assert abs(shift_classical / shift_formula - 1) < 0.01

# Ten times longer: the linear growth of momentum must break down.
time_long = 10 * time_rn
amp_long, n_long = grid_amplitudes(0, depth_rn, time_long, 64, 4000)
rms_long = np.sqrt(np.sum(np.abs(amp_long)**2 * (2 * n_long)**2))
rms_long_rn = np.sqrt(2) * 10 * theta
rms_cap = np.sqrt(depth_rn / (2 * recoil))
assert rms_long < rms_cap < rms_long_rn

# Scattering for smooth edges: decay rate of the dressed ground state,
# averaged over x. Sudden edges add the decay of the population they excite.
rates = []
for angle in np.pi * (np.arange(64) + 0.5) / 64:
    c = rabi_rn * np.cos(angle) / 2
    values = np.linalg.eigvals(
        np.array([[0, c], [c, -detuning - 0.5j * linewidth]]))
    rates.append(-2 * values[np.argmin(np.abs(values))].imag)
scatter_numeric = np.mean(rates) * time_rn
scatter_rn = linewidth * theta / detuning
assert abs(scatter_numeric / scatter_rn - 1) < 0.01   # next order is s

# ---------- Bragg limit ----------
depth_b = 1.0e-10
rabi_b = np.sqrt(4 * detuning * depth_b)
g = depth_b / 4
eps = g / (8 * recoil)
period = 4 * np.pi / depth_b
time_b = period / 2
bragg_table = []
for fraction in (0.25, 0.5, 0.75, 1.0):
    t = fraction * time_b
    amp, _ = grid_amplitudes(-1, depth_b, t, steps=4000)
    pop = abs(amp[1])**2
    two_state = np.sin(depth_b * t / 4)**2
    assert abs(pop - two_state) < 6 * eps**2
    assert abs(pop - abs(ladder(-1, depth_b, t)[11, 0])**2) < 1e-5
    bragg_table.append((fraction, two_state, pop))
atom_b = two_level_atom(-1, rabi_b, time_b)
assert abs(atom_b[42] - bragg_table[-1][2]) < 1e-4


def worst_two_state_error(depth):
    t = np.linspace(0, 4 * np.pi / depth, 4001)
    pop = np.abs(ladder(-1, depth, t)[11])**2
    return np.max(np.abs(pop - np.sin(depth * t / 4)**2))


worst = worst_two_state_error(depth_b)
worst_half = worst_two_state_error(depth_b / 2)
assert 3 < worst / worst_half < 5                    # quadratic in V0

t = np.linspace(0, time_b, 2001)
amps = ladder(-1, depth_b, t)
leak = 1 - np.abs(amps[10])**2 - np.abs(amps[11])**2
leak_formula = eps**2 * (2 - 2 * np.cos(g * t) * np.cos(8 * recoil * t))
# Neglected level shifts slip the fast phase, a fraction of eps^2.
assert np.max(np.abs(leak - leak_formula)) < 0.5 * eps**2
mean_cos2 = np.mean(
    0.5 + 0.5 * np.sum((amps[:-1].conj() * amps[1:]).real, axis=0))
assert abs(mean_cos2 - 0.5) < eps
scatter_b = linewidth * depth_b * time_b / (2 * detuning)

n = np.arange(-10, 10)                               # momenta -21k ... 17k
n = np.append(n, 10)
n = np.append(n, 11)                                 # symmetric about zero
levels = eigh_tridiagonal(recoil * (2 * n - 1.0)**2,
                          np.full(len(n) - 1, g), eigvals_only=True)
splitting = levels[1] - levels[0]
splitting_formula = 2 * g * (1 - eps**2)
assert abs(splitting - splitting_formula) < 2e-6 * recoil

# Entrance momentum off the Bragg condition by the half-maximum mismatch.
mismatch = depth_b / (8 * recoil)
W, D = depth_b / 2, 4 * mismatch * recoil
time_off = np.pi / np.hypot(W, D)
off_formula = W**2 / (W**2 + D**2) * np.sin(np.hypot(W, D) * time_off / 2)**2
amp_off, _ = grid_amplitudes(-1 + mismatch, depth_b, time_off, steps=4000)
off_grid = abs(amp_off[1])**2
assert abs(off_grid - off_formula) < 0.01

# ---------- printed numbers ----------
print(f"photon energy                      {photon:.1f} eV")
print(f"atomic rest energy                 {rest_energy:.1e} eV")
print(f"detuning                           {detuning:.1e} eV")
print(f"linewidth                          {linewidth:.1e} eV")
print(f"hbar c                             {HBAR_C:.3f} eV angstrom")
print(f"wavenumber k                       {k:.4e} 1/angstrom")
print(f"period of the potential            {np.pi / k:.1f} angstrom")
print(f"recoil energy                      {recoil:.3e} eV")
print("RAMAN-NATH PULSE")
print(f"depth V0                           {depth_rn:.1e} eV")
print(f"peak Rabi frequency                {rabi_rn:.2e} eV")
print(f"pulse area theta                   {theta:.1f}")
print(f"duration                           {time_rn:.2e} hbar/eV")
print(f"duration, converted                {time_rn * MICROSEC:.4f} microsec")
print(f"recoil energy times duration       {recoil * time_rn:.4f}")
for m in range(5):
    print(f"order {m}: Bessel, grid, full atom   {bessel_pop[15 + m]:.4f} "
          f"{grid_pop[15 + m]:.4f} {ground_rn[15 + m]:.4f}")
print(f"excited population, sudden edges   {excited_rn:.5f}")
print(f"norm error, bound (q=0)            {error_rest:.4f} {norm_bound(0):.4f}")
print(f"norm error, bound (q=5)            {error_moving:.4f} {norm_bound(5):.4f}")
print(f"summed population error (q=0)      {summed_error:.5f}")
print(f"rms momentum, Bessel law           {np.sqrt(2) * theta:.3f} k")
print(f"displacement, formula              {shift_formula:.2f} angstrom")
print(f"displacement, classical path       {shift_classical:.2f} angstrom")
print(f"scattered, smooth edges, formula   {scatter_rn:.5f}")
print(f"scattered photons, dressed state   {scatter_numeric:.5f}")
print(f"10x longer: rms by Bessel law      {rms_long_rn:.2f} k")
print(f"10x longer: rms on grid            {rms_long:.2f} k")
print(f"energy cap on rms momentum         {rms_cap:.2f} k")
print("BRAGG PULSE")
print(f"depth V0                           {depth_b:.1e} eV")
print(f"peak Rabi frequency                {rabi_b:.3e} eV")
print(f"small parameter eps                {eps:.5f}")
print(f"Pendelloesung period               {period:.4e} hbar/eV")
print(f"full-transfer time                 {time_b:.4e} hbar/eV")
print(f"full-transfer time, converted      {time_b * MICROSEC:.2f} microsec")
for fraction, two_state, pop in bragg_table:
    print(f"P(+k) at {fraction:.2f} of it: formula, grid {two_state:.4f} {pop:.4f}")
print(f"P(+k) at full transfer, full atom  {atom_b[42]:.4f}")
print(f"largest leakage, grid of times     {leak.max():.5f}")
print(f"largest leakage, formula           {leak_formula.max():.5f}")
print(f"worst error over a period          {worst:.5f}")
print(f"same with half the depth           {worst_half:.5f}")
print(f"level splitting, diagonalized      {splitting:.6e} eV")
print(f"level splitting, formula           {splitting_formula:.6e} eV")
print(f"half-maximum mismatch              {mismatch:.4f} k")
print(f"peak P(+k) there: formula, grid    {off_formula:.4f} {off_grid:.4f}")
print(f"time-averaged mean of cos^2        {mean_cos2:.4f}")
print(f"scattered photons, formula         {scatter_b:.5f}")
print("checks complete")
```

It prints:

```
photon energy                      2.0 eV
atomic rest energy                 2.0e+10 eV
detuning                           4.0e-05 eV
linewidth                          4.0e-08 eV
hbar c                             1973.270 eV angstrom
wavenumber k                       1.0135e-03 1/angstrom
period of the potential            3099.6 angstrom
recoil energy                      1.000e-10 eV
RAMAN-NATH PULSE
depth V0                           1.0e-07 eV
peak Rabi frequency                4.00e-06 eV
pulse area theta                   2.0
duration                           4.00e+07 hbar/eV
duration, converted                0.0263 microsec
recoil energy times duration       0.0040
order 0: Bessel, grid, full atom   0.0501 0.0501 0.0510
order 1: Bessel, grid, full atom   0.3326 0.3326 0.3324
order 2: Bessel, grid, full atom   0.1245 0.1245 0.1235
order 3: Bessel, grid, full atom   0.0166 0.0166 0.0163
order 4: Bessel, grid, full atom   0.0012 0.0012 0.0011
excited population, sudden edges   0.00211
norm error, bound (q=0)            0.0173 0.0244
norm error, bound (q=5)            0.0591 0.0809
summed population error (q=0)      0.00008
rms momentum, Bessel law           2.828 k
displacement, formula              15.79 angstrom
displacement, classical path       15.79 angstrom
scattered, smooth edges, formula   0.00200
scattered photons, dressed state   0.00199
10x longer: rms by Bessel law      28.28 k
10x longer: rms on grid            18.35 k
energy cap on rms momentum         22.36 k
BRAGG PULSE
depth V0                           1.0e-10 eV
peak Rabi frequency                1.265e-07 eV
small parameter eps                0.03125
Pendelloesung period               1.2566e+11 hbar/eV
full-transfer time                 6.2832e+10 hbar/eV
full-transfer time, converted      41.36 microsec
P(+k) at 0.25 of it: formula, grid 0.1464 0.1459
P(+k) at 0.50 of it: formula, grid 0.5000 0.4983
P(+k) at 0.75 of it: formula, grid 0.8536 0.8511
P(+k) at 1.00 of it: formula, grid 1.0000 0.9981
P(+k) at full transfer, full atom  0.9981
largest leakage, grid of times     0.00390
largest leakage, formula           0.00390
worst error over a period          0.00257
same with half the depth           0.00064
level splitting, diagonalized      4.995123e-11 eV
level splitting, formula           4.995117e-11 eV
half-maximum mismatch              0.1250 k
peak P(+k) there: formula, grid    0.5000 0.4976
time-averaged mean of cos^2        0.4843
scattered photons, formula         0.00314
checks complete
```
